**Buckling threshold of a two-electron surface dimer**

The program tests the result that a symmetric dimer buckles when its stiffness $K$ falls below $K_c=2\lambda^2/t$. Here $t$ is the hopping, $\pm\lambda x$ are the level shifts, and $x$ is the height difference of the two atoms. Assertions compare the threshold and the buckled displacement, energy gain, gap, charge transfer and well stiffness with direct diagonalization and numerical minimization. Further assertions cover thermal occupation, on-site repulsion, hopping and charge coupling along a row, and the change of hopping with bond length. The output shows a diamond-like dimer that stays level, with $K/K_c=1.67$, and a model dimer with weaker hopping that buckles by 0.050 nm and gains 0.18 eV. It also shows that a net repulsion of about 0.56 eV, on-site minus that between the two atoms, removes the buckling of the isolated model dimer. The row attraction, zero-point motion, tunnel splitting and thermal flip rate are estimates for the stated rough parameters.

## Check in Python

```python
"""Buckling of a surface dimer with two noninteracting electrons.

Result under test: with site energies +lam*x and -lam*x, hopping -t and
elastic energy K*x**2/2, the symmetric dimer buckles exactly when
K < Kc = 2*lam**2/t.
Symbols: x height difference of the atoms (nm), t hopping (eV),
lam level shift per displacement (eV/nm), K stiffness (eV/nm^2),
U net repulsion, on-site minus that between the two atoms (eV),
kappa = K/Kc, m = n1 - n2 (electrons).
The tests compare formulas with diagonalization, minimization and sums.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

EV = const.e
KT = const.k * 300.0 / EV
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # e^2 in eV nm


def levels(x, t, lam):
    return np.linalg.eigvalsh(np.array([[lam * x, -t], [-t, -lam * x]]))


def energy(x, t, lam, K, electrons=2):
    return electrons * levels(x, t, lam)[0] + 0.5 * K * x**2


IMBALANCE = np.diag([2.0, 0.0, 0.0, -2.0])   # n1 - n2, basis |up site, down site>


def pair_matrix(bias, t, U):
    """Exact two-electron matrix with opposite spins and site energies +-bias."""
    h = np.array([[0.0, -t], [-t, 0.0]])
    fixed = np.kron(h, np.eye(2)) + np.kron(np.eye(2), h)
    fixed = fixed + np.diag([U, 0.0, 0.0, U])
    return fixed + np.asarray(bias)[..., None, None] * IMBALANCE


def pair_energy(bias, t, U):
    return np.linalg.eigvalsh(pair_matrix(bias, t, U))[..., 0]


def pair_imbalance(bias, t, U):
    ground = np.linalg.eigh(pair_matrix(bias, t, U))[1][:, 0]
    return ground @ IMBALANCE @ ground


def threshold_with_U(t, lam, U):
    """Critical stiffness for a small tilt, from the computed charge response."""
    bias = 1e-4
    return -lam**2 * pair_imbalance(bias, t, U) / bias


# Threshold, global character and properties of the buckled state
for t, lam in [(0.4, 1.3), (1.0, 0.7), (2.2, 3.1)]:
    Kc = 2 * lam**2 / t
    grid = np.linspace(-3, 3, 1201) * t / lam
    for ratio, buckled in [(0.5, True), (0.98, True), (1.02, False), (2.0, False)]:
        values = [energy(x, t, lam, ratio * Kc) for x in grid]
        found = abs(grid[int(np.argmin(values))]) > 0.05 * t / lam
        assert found == buckled
    step = 1e-3 * t / lam
    one = (energy(step, t, lam, 0, 1) - energy(0, t, lam, 0, 1)) * 2 / step**2
    assert np.isclose(-one, lam**2 / t, rtol=1e-5)
    small = 0.03 * t / lam
    quartic = energy(small, t, lam, Kc) - energy(0, t, lam, Kc)
    assert np.isclose(quartic, lam**4 * small**4 / (4 * t**3), rtol=2e-3)
    assert np.isclose(pair_energy(0.6, t, 0.0), 2 * levels(0.6 / lam, t, lam)[0])
    # finite temperature: grand potential at midgap chemical potential
    temp = 0.4 * t

    def grand(x):
        return -2 * temp * np.sum(np.log1p(np.exp(-levels(x, t, lam) / temp)))
    h = 0.01 * t / lam
    thermal = -(grand(h) + grand(-h) - 2 * grand(0)) / h**2
    assert np.isclose(thermal, Kc * np.tanh(t / (2 * temp)), rtol=1e-3)
    for U in [0.3 * t, 2 * t, 6 * t]:
        R = np.sqrt(U**2 + 16 * t**2)
        formula = 8 * lam**2 * (R - U) / (R * (R + U))
        assert np.isclose(threshold_with_U(t, lam, U), formula, rtol=1e-5)


def buckled_state(t, lam, K):
    kappa = K * t / (2 * lam**2)
    x0 = np.sqrt((2 * lam / K)**2 - (t / lam)**2)
    gain = t * (1 - kappa)**2 / kappa
    return x0, gain, 4 * lam**2 / K, K * x0 / lam, K * (1 - kappa**2)


for t, lam, K in [(0.5, 15.0, 500.0), (1.0, 1.0, 0.7), (0.3, 2.0, 9.0)]:
    x0, gain, gap, moved, curvature = buckled_state(t, lam, K)
    best = minimize_scalar(lambda x: energy(x, t, lam, K), method="bounded",
                           bounds=(0, 3 * lam / K), options={"xatol": 1e-11})
    assert np.isclose(best.x, x0, rtol=1e-5)
    assert np.isclose(energy(0, t, lam, K) - best.fun, gain, rtol=1e-7)
    pair = levels(best.x, t, lam)
    assert np.isclose(pair[1] - pair[0], gap, rtol=1e-5)
    assert np.isclose(-pair_imbalance(lam * best.x, t, 0.0), moved, rtol=1e-5)
    h = 1e-3 * x0
    second = (energy(x0 + h, t, lam, K) + energy(x0 - h, t, lam, K)
              - 2 * energy(x0, t, lam, K)) / h**2
    assert np.isclose(second, curvature, rtol=1e-4)

# Worked example: rough diamond-like values, and a model dimer with smaller t
lam, K = 15.0, 500.0
t_dia, t_soft = 1.5, 0.5
d_dia = 0.14                                # rough dimer length, nm
d_soft = d_dia * np.sqrt(t_dia / t_soft)    # hopping ~ 1/length^2
row_spacing, eps_bulk = 0.252, 5.7          # rough diamond values
eps_surface = (eps_bulk + 1) / 2
U_dia, t_row = 3.0, 0.2                     # rough repulsion and row hopping
Kc_dia, Kc_soft = 2 * lam**2 / t_dia, 2 * lam**2 / t_soft
x0, gain, gap, moved, curvature = buckled_state(t_soft, lam, K)
assert Kc_soft > K > Kc_dia

# Net repulsion U: local and global loss of buckling in the model dimer
scan = np.linspace(0.005, 0.12, 2301)


def best_buckled(t, U):
    """Lowest energy at x != 0 relative to the symmetric dimer."""
    return np.min(pair_energy(lam * scan, t, U) + 0.5 * K * scan**2
                  - pair_energy(0.0, t, U))


U_local = brentq(lambda U: threshold_with_U(t_soft, lam, U) - K, 0.01, 3)
U_global = brentq(lambda U: best_buckled(t_soft, U), 0.3, 2)
assert U_global > U_local
assert best_buckled(t_dia, U_dia) > 0
Kc_dia_U = threshold_with_U(t_dia, lam, U_dia)
assert Kc_dia_U < Kc_dia


# Point-charge attraction in a row of alternately buckled dimers
def row_offset(d):
    """Offset in the row energy -offset*m^2/8 per dimer.

    It is equivalent to a reduction of U only for an uncorrelated pair.
    """
    n = np.arange(1, 4001)
    r = n * row_spacing
    pair = 2 * 0.5**2 * COULOMB / eps_surface * (1 / r - 1 / np.hypot(r, d))
    return -8 * np.sum((-1.0)**n * pair)


offset_dia, offset_soft = row_offset(d_dia), row_offset(d_soft)
x_test, m = 1e-5, 0.0
for _ in range(200):
    m = pair_imbalance(lam * x_test - offset_dia * m / 4, t_dia, U_dia)
Kc_dia_row = -lam * m / x_test
assert np.isclose(Kc_dia_row, lam**2 / (lam**2 / Kc_dia_U - offset_dia / 4),
                  rtol=1e-4)
assert Kc_dia_row < K


# Hopping along the row, alternating buckling, from a ring of dimers
def ring_threshold(t, n_dimers=40, x=2e-4):
    def ring_energy(disp):
        signs = np.diag((-1.0)**np.arange(n_dimers))
        shift = np.roll(np.eye(n_dimers), 1, axis=0)
        H = np.kron(signs, np.diag([lam * disp, -lam * disp]))
        H += np.kron(np.eye(n_dimers), np.array([[0, -t], [-t, 0]]))
        H -= t_row * np.kron(shift + shift.T, np.eye(2))
        return 2 * np.sum(np.linalg.eigvalsh(H)[:n_dimers]) / n_dimers
    return -2 * (ring_energy(x) - ring_energy(0.0)) / x**2


ring_dia, ring_soft = ring_threshold(t_dia), ring_threshold(t_soft)
for t, value in [(t_dia, ring_dia), (t_soft, ring_soft)]:
    assert np.isclose(value, 2 * lam**2 / np.sqrt(t**2 - 4 * t_row**2), rtol=3e-3)


# Extra stiffness when the hopping falls as the bond lengthens
def stretch_stiffness(t, d):
    x = 1e-3 * d
    longer = t * d**2 / (d**2 + x**2)
    return 2 * 2 * (levels(0, t, lam)[0] * -1 + levels(0, longer, lam)[0]) / x**2


extra_dia = stretch_stiffness(t_dia, d_dia)
extra_soft = stretch_stiffness(t_soft, d_soft)
assert np.isclose(extra_dia, 4 * t_dia / d_dia**2, rtol=1e-4)
assert np.isclose(extra_soft, 4 * t_soft / d_soft**2, rtol=1e-4)

# Quantum motion of the nuclei, relative coordinate of two atoms of 12 u
mass = 6 * const.atomic_mass
kinetic = const.hbar**2 / (2 * mass) / EV * 1e18          # eV nm^2
mesh = np.linspace(-0.12, 0.12, 301)
dx = mesh[1] - mesh[0]
diff = np.subtract.outer(np.arange(301), np.arange(301))
safe = np.where(diff == 0, 1, diff)
T = kinetic / dx**2 * np.where(diff == 0, np.pi**2 / 3, 2 * (-1.0)**diff / safe**2)


def vibrate(potential):
    return np.linalg.eigh(T + np.diag(potential))


free = vibrate(0.5 * K * mesh**2)[0]
assert np.isclose(free[0], 0.5 * np.sqrt(2 * kinetic * K), rtol=1e-6)
V_soft = np.array([energy(x, t_soft, lam, K) for x in mesh])
V_dia = np.array([energy(x, t_dia, lam, K) for x in mesh])
w_soft = vibrate(V_soft)[0]
w_dia, states = vibrate(V_dia)
rms_dia = np.sqrt(np.sum(states[:, 0]**2 * mesh**2))
bottom = energy(x0, t_soft, lam, K)
zero_point = w_soft[0] - bottom
splitting = w_soft[1] - w_soft[0]
assert 0 < zero_point < gain and 0 < splitting < zero_point

# Classical one-way flux over the symmetric barrier at 300 K
half_Z = quad(lambda x: np.exp(-(energy(x, t_soft, lam, K) - bottom) / KT),
              0, 0.12, points=[x0])[0]
speed = np.sqrt(const.k * 300 / (2 * np.pi * mass)) * 1e9   # nm/s
flip_rate = speed * np.exp(-gain / KT) / half_Z
thermal_loss = 2 / (np.exp(t_soft / KT) + 1)                # 1 - tanh(t/2kT)
to_SI = EV * 1e18                                           # eV/nm^2 to N/m


def show(label, value, unit="", form=".4g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("level shift lambda, both dimers", lam, "eV/nm")
show("stiffness K, both dimers", K, "eV/nm^2")
show("stiffness K, both dimers", K * to_SI, "N/m")
show("hopping t, diamond-like dimer", t_dia, "eV")
show("threshold Kc, diamond-like dimer", Kc_dia, "eV/nm^2")
show("threshold Kc, diamond-like dimer", Kc_dia * to_SI, "N/m")
show("K/Kc, diamond-like dimer", K / Kc_dia)
show("remaining stiffness K-Kc, diamond-like", K - Kc_dia, "eV/nm^2")
show("hopping below which this K buckles", 2 * lam**2 / K, "eV")
show("hopping t, model dimer", t_soft, "eV")
show("threshold Kc, model dimer", Kc_soft, "eV/nm^2")
show("threshold Kc, model dimer", Kc_soft * to_SI, "N/m")
show("K/Kc, model dimer", K / Kc_soft)
show("buckling x0, model dimer", x0, "nm")
show("energy gain, model dimer", gain, "eV")
show("level gap when symmetric, model dimer", 2 * t_soft, "eV")
show("level gap when buckled, model dimer", gap, "eV")
show("population difference, model dimer", moved, "electrons")
show("well curvature, model dimer", curvature, "eV/nm^2")
show("rough net repulsion U, diamond-like", U_dia, "eV")
show("local Kc with U, diamond-like", Kc_dia_U, "eV/nm^2")
show("U ending local instability, model dimer", U_local, "eV", ".5f")
show("U ending buckled ground state, model dimer", U_global, "eV", ".5f")
show("rough row spacing", row_spacing, "nm")
show("rough bulk dielectric constant", eps_bulk)
show("surface screening constant used", eps_surface)
show("row attraction offset, diamond-like", offset_dia, "eV")
show("row attraction offset, model dimer", offset_soft, "eV")
show("local Kc with U and row attraction, diamond-like", Kc_dia_row, "eV/nm^2")
show("rough hopping along row", t_row, "eV")
show("Kc with row hopping, diamond-like", ring_dia, "eV/nm^2")
show("Kc with row hopping, model dimer", ring_soft, "eV/nm^2")
show("rough dimer length, diamond-like", d_dia, "nm")
show("dimer length, model dimer", d_soft, "nm")
show("extra stiffness from stretching, diamond-like", extra_dia, "eV/nm^2")
show("extra stiffness from stretching, model dimer", extra_soft, "eV/nm^2")
show("thermal energy at 300 K", KT, "eV")
show("fractional thermal loss of Kc, model dimer", thermal_loss, "", ".2e")
show("atomic mass used", 2 * mass / const.atomic_mass, "u")
show("zero-point rms x, diamond-like", rms_dia, "nm")
show("zero-point energy in well, model dimer", zero_point, "eV")
show("tunnel splitting, model dimer", splitting, "eV", ".2e")
show("classical flip rate at 300 K, model dimer", flip_rate, "1/s", ".2e")
print("all good")
```

Printed output:

```
level shift lambda, both dimers: 15 eV/nm
stiffness K, both dimers: 500 eV/nm^2
stiffness K, both dimers: 80.11 N/m
hopping t, diamond-like dimer: 1.5 eV
threshold Kc, diamond-like dimer: 300 eV/nm^2
threshold Kc, diamond-like dimer: 48.07 N/m
K/Kc, diamond-like dimer: 1.667
remaining stiffness K-Kc, diamond-like: 200 eV/nm^2
hopping below which this K buckles: 0.9 eV
hopping t, model dimer: 0.5 eV
threshold Kc, model dimer: 900 eV/nm^2
threshold Kc, model dimer: 144.2 N/m
K/Kc, model dimer: 0.5556
buckling x0, model dimer: 0.04989 nm
energy gain, model dimer: 0.1778 eV
level gap when symmetric, model dimer: 1 eV
level gap when buckled, model dimer: 1.8 eV
population difference, model dimer: 1.663 electrons
well curvature, model dimer: 345.7 eV/nm^2
rough net repulsion U, diamond-like: 3 eV
local Kc with U, diamond-like: 102.5 eV/nm^2
U ending local instability, model dimer: 0.55736 eV
U ending buckled ground state, model dimer: 0.56084 eV
rough row spacing: 0.252 nm
rough bulk dielectric constant: 5.7
surface screening constant used: 3.35
row attraction offset, diamond-like: 0.7613 eV
row attraction offset, model dimer: 1.646 eV
local Kc with U and row attraction, diamond-like: 112.2 eV/nm^2
rough hopping along row: 0.2 eV
Kc with row hopping, diamond-like: 311.3 eV/nm^2
Kc with row hopping, model dimer: 1500 eV/nm^2
rough dimer length, diamond-like: 0.14 nm
dimer length, model dimer: 0.2425 nm
extra stiffness from stretching, diamond-like: 306.1 eV/nm^2
extra stiffness from stretching, model dimer: 34.01 eV/nm^2
thermal energy at 300 K: 0.02585 eV
fractional thermal loss of Kc, model dimer: 7.97e-09
atomic mass used: 12 u
zero-point rms x, diamond-like: 0.009612 nm
zero-point energy in well, model dimer: 0.02421 eV
tunnel splitting, model dimer: 2.22e-07 eV
classical flip rate at 300 K, model dimer: 1.20e+10 1/s
all good
```
